**Spectral-hole-burning gain compression: numerical tests and a device example**

For a flat ensemble of two-level transitions the program tests g = g_lin/√(1+S), whose weak-drive compression is S/2, with S = Ω²T2(τ_c+τ_v)/2. Here Ω = dE0/ħ is the Rabi frequency, T2 the dephasing time, and τ_c and τ_v the relaxation times of the upper and lower occupations. It asserts that a laboratory-frame density matrix, propagated without the rotating-wave approximation, reproduces the saturated inversion and the work done on the field. It also asserts the square-root law from numerical steady states, and the compression of a weak detuned probe from a harmonic-balance solution. Further assertions cover the static hole's Lorentzian shape, the energy density in a dispersive medium and the first-order factor K for a real band shape. For the quantum-well example the output shows a compression of 1.13 % for a flat spectrum and 1.41 % with the band shape. Carrier heating adds an estimated loss of 2.5 % when every carrier is removed at the photon energy. This estimate leaves out the depletion of the carriers and the energy brought in by refilling, which can change it considerably. Hole burning alone therefore does not give the total compression.

## Numerical verification

```python
"""
Spectral-hole-burning gain compression of an ensemble of two-level transitions.
Result under test: for a flat inhomogeneous ensemble g = g_lin/sqrt(1+S), so the
weak-drive compression is S/2, with S = Omega^2 T2 (tau_c+tau_v)/2.
Omega = d E0/hbar for the field E0 cos(w0 t); T2 = polarisation dephasing time;
tau_c, tau_v = relaxation times of upper and lower occupations to reservoirs.
To first order in S, a weak probe detuned by delta from the pump has the
relative gain change
-(S/2) Re{[1+H/tau_s]/(1-i delta T2/2)}, tau_s = tau_c+tau_v,
H = tau_c/(1-i delta tau_c) + tau_v/(1-i delta tau_v).
The tests use T2 = 1 as unit of time; the device example uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit


def probe_compression(delta, S, T2, tau_c, tau_v):
    """Derived relative gain loss of a weak probe, to first order in S."""
    H = tau_c / (1 - 1j*delta*tau_c) + tau_v / (1 - 1j*delta*tau_v)
    return S/2 * ((1 + H/(tau_c + tau_v)) / (1 - 0.5j*delta*T2)).real


# ---- Test 1: laboratory-frame density matrix, no rotating-wave approximation
f_up, f_low = 0.9, 0.2
w_start = f_up - f_low
tc, tv = 100/60, 50/60
S_test, w_light = 0.5, 73.0
rabi = np.sqrt(2*S_test/(tc + tv))
detuning = np.array([0.0, 0.7, -1.5])
H_free = np.zeros((3, 2, 2), complex)
H_free[:, 0, 0] = w_light + detuning
H_drive = -rabi*np.array([[0, 1], [1, 0]], complex)
reservoir = np.diag([f_up, f_low]).astype(complex)
decay = np.array([[1/tc, 1.0], [1.0, 1/tv]])


def rho_dot(t, rho):
    H = H_free + H_drive*np.cos(w_light*t)
    return -1j*(H @ rho - rho @ H) - decay*(rho - reservoir)


per_cycle, cycles = 48, 260
dt = 2*np.pi/w_light/per_cycle
rho = np.repeat(reservoir[None], 3, axis=0)
w_mean, work = np.zeros(3), np.zeros(3)
for step in range(per_cycle*cycles):
    t = step*dt
    if step >= per_cycle*(cycles - 1):
        w_mean += (rho[:, 0, 0] - rho[:, 1, 1]).real/per_cycle
        work -= (2*rabi*w_light*np.sin(w_light*t)
                 * rho[:, 0, 1].real/per_cycle)
    k1 = rho_dot(t, rho)
    k2 = rho_dot(t + dt/2, rho + dt/2*k1)
    k3 = rho_dot(t + dt/2, rho + dt/2*k2)
    k4 = rho_dot(t + dt, rho + dt*k3)
    rho = rho + dt/6*(k1 + 2*k2 + 2*k3 + k4)
line = 1/(1 + detuning**2)
w_formula = w_start/(1 + S_test*line)
work_formula = w_light*rabi**2/2*line*w_formula
err_w = np.max(np.abs(w_mean/w_formula - 1))
err_work = np.max(np.abs(work/work_formula - 1))
# Tolerances allow for counter-rotating shifts of order Omega^2/(4 w_light).
assert err_w < 2e-3
assert err_work < 1e-2


# ---- Test 2: harmonic balance of the Bloch equations over a flat ensemble
def drive_matrix(om, om_conj):
    """Coupling of (p, p*, rho_c, rho_v) by the field and its conjugate."""
    M = np.zeros((4, 4), complex)
    M[0, 2], M[0, 3] = -0.5j*om, 0.5j*om
    M[1, 2], M[1, 3] = 0.5j*om_conj, -0.5j*om_conj
    M[2, 0], M[2, 1] = -0.5j*om_conj, 0.5j*om
    M[3] = -M[2]
    return M


def ensemble_gain(S, tau_c, tau_v, delta=0.0, probe=False):
    """Gain of pump or weak probe divided by its unsaturated value."""
    n_nu = 600
    theta = (np.arange(n_nu) + 0.5)*np.pi/n_nu - np.pi/2
    nu = np.tan(theta)
    weight = np.pi/n_nu/np.cos(theta)**2
    om0 = np.sqrt(2*S/(tau_c + tau_v))
    om1 = 1e-3*om0 if probe else 0.0
    orders = range(-2, 3) if probe else range(0, 1)
    size = 4*len(orders)
    A = np.zeros((n_nu, size, size), complex)
    rhs = np.zeros((n_nu, size, 1), complex)
    for j, order in enumerate(orders):
        s = slice(4*j, 4*j + 4)
        A[:, s, s] = drive_matrix(om0, om0) + 1j*order*delta*np.eye(4)
        A[:, 4*j, 4*j] -= 1 + 1j*nu
        A[:, 4*j+1, 4*j+1] -= 1 - 1j*nu
        A[:, 4*j+2, 4*j+2] -= 1/tau_c
        A[:, 4*j+3, 4*j+3] -= 1/tau_v
        if j > 0:
            A[:, s, 4*j-4:4*j] = drive_matrix(om1, 0)
        if j < len(orders) - 1:
            A[:, s, 4*j+4:4*j+8] = drive_matrix(0, om1)
        if order == 0:
            rhs[:, 4*j+2, 0] = -f_up/tau_c
            rhs[:, 4*j+3, 0] = -f_low/tau_v
    y = np.linalg.solve(A, rhs)[:, :, 0]
    p = y[:, 12] if probe else y[:, 0]
    field = om1 if probe else om0
    return np.sum(weight*(2j*p/field).real)/(np.pi*w_start)


err_root = 0.0
for S in (0.1, 3.0):
    for split in ((tc, tv), (0.3, tc + tv - 0.3)):
        err_root = max(err_root,
                       abs(ensemble_gain(S, *split)*np.sqrt(1 + S) - 1))
assert err_root < 1e-6

S_small = 1e-3
self_loss = (1 - ensemble_gain(S_small, tc, tv))/S_small
assert abs(self_loss - 0.5) < 2e-3
err_probe = 0.0
probe_ratio = None
for delta in (1e-3, 0.4, 1.3, 3.0):
    numeric = (1 - ensemble_gain(S_small, tc, tv, delta, True))/S_small
    derived = probe_compression(delta, 1.0, 1.0, tc, tv)
    err_probe = max(err_probe, abs(numeric - derived))
    if probe_ratio is None:
        probe_ratio = numeric/self_loss
# The remainder is the next order in S_small.
assert err_probe < 5e-3

# ---- Test 3: static hole seen by a detuned probe: Lorentzian, half width 2/T2
for delta in (0.0, 2.0, 5.0):
    overlap = quad(lambda x: 1/(1 + x*x)/(1 + (x - delta)**2),
                   -np.inf, np.inf)[0]
    assert abs(overlap/np.pi - 0.5/(1 + delta**2/4)) < 1e-6


# ---- Test 4: energy density of a wave in a dispersive medium
def index_model(w):
    return np.sqrt(1 + 9/(1 - (w/3)**2))


h = 1e-4
d_weps = ((1+h)*index_model(1+h)**2 - (1-h)*index_model(1-h)**2)/(2*h)
n_group = ((1+h)*index_model(1+h) - (1-h)*index_model(1-h))/(2*h)
energy_density = (d_weps + index_model(1.0)**2)/4
assert abs(energy_density/(index_model(1.0)*n_group/2) - 1) < 1e-6

# ---- Worked example: quantum-well amplifier on a silicon waveguide
hbar, e, c, eps0 = const.hbar, const.e, const.c, const.epsilon_0
wavelength, n_ref, n_g = 1550e-9, 3.4, 3.8
dipole_length = 0.7e-9
T2, tau_c, tau_v = 60e-15, 100e-15, 50e-15
power, area = 10e-3, 0.5e-12
T_lat, N_sheet = 300.0, 2e16
m_c, m_h = 0.045, 0.15
E_res = 0.025                      # photon energy above the subband edge, eV
tau_heat = 0.7e-12
sigma_fc, beta_tpa, modal_gain = 1e-21, 3e-10, 3000.0

tau_s = tau_c + tau_v
omega = 2*np.pi*c/wavelength
dip = e*dipole_length
intensity = power/area
E0 = np.sqrt(2*intensity/(n_ref*eps0*c))
Omega = dip*E0/hbar
S_dev = Omega**2*T2*tau_s/2
photon_density = intensity*n_g/(c*hbar*omega)
eps_shb = omega*dip**2*T2*tau_s/(2*eps0*n_ref*n_g*hbar)
assert abs(eps_shb*photon_density/(S_dev/2) - 1) < 1e-10
assert S_dev < 0.1
I_sat = intensity/S_dev
gamma = hbar/T2/e                  # half width of one line, eV

E = np.linspace(0, 1.0, 40001)
m_r = m_c*m_h/(m_c + m_h)


def dos(mass):
    """Two-dimensional density of states with spin, per m^2 and eV."""
    return mass*const.m_e/(np.pi*hbar**2)*e


def occupation(energy, density, mass, T):
    kT = const.k*T/e
    eta = np.log(np.expm1(density/(dos(mass)*kT)))
    return expit(eta - energy/kT)


def inversion(Nc, Nh, Tc, Th):
    return (occupation(E*m_r/m_c, Nc, m_c, Tc)
            + occupation(E*m_r/m_h, Nh, m_h, Th) - 1)


lorentz = 1/(1 + ((E - E_res)/gamma)**2)


def gain_integral(Nc, Nh, Tc, Th):
    return trapezoid(inversion(Nc, Nh, Tc, Th)*lorentz, E)


for mass in (m_c, m_h):
    counted = dos(mass)*trapezoid(occupation(E, N_sheet, mass, T_lat), E)
    assert abs(counted/N_sheet - 1) < 1e-5

w_band = inversion(N_sheet, N_sheet, T_lat, T_lat)
w_res = np.interp(E_res, E, w_band)
g_ref = gain_integral(N_sheet, N_sheet, T_lat, T_lat)
assert g_ref > 0
K_band = 2*trapezoid(w_band*lorentz**2, E)/g_ref


def band_compression(S):
    return 1 - trapezoid(w_band*lorentz/(1 + S*lorentz), E)/g_ref


assert abs(band_compression(1e-4)/(K_band*1e-4/2) - 1) < 1e-3

# Stimulated rate per well area, gain of one well, and correction for the
# reservoir density at fixed reservoir temperature
rate = dos(m_r)*Omega**2/2*T2*g_ref
well_gain = hbar*omega*rate/intensity
fixed_density = gain_integral(N_sheet + tau_c*rate, N_sheet + tau_v*rate,
                              T_lat, T_lat)/g_ref - 1


# Carrier heating by removal of carriers colder than the marginal one
def sheet_energy(density, mass, T):
    return dos(mass)*trapezoid(E*occupation(E, density, mass, T), E)


def heating(mass):
    dN, dT = 1e-3*N_sheet, 0.5
    marginal = (sheet_energy(N_sheet + dN, mass, T_lat)
                - sheet_energy(N_sheet - dN, mass, T_lat))/(2*dN)
    capacity = (sheet_energy(N_sheet, mass, T_lat + dT)
                - sheet_energy(N_sheet, mass, T_lat - dT))/(2*dT)
    excess = marginal - E_res*m_r/mass
    return tau_heat*rate*excess/capacity, excess


dT_c, excess_c = heating(m_c)
dT_h, excess_h = heating(m_h)
heat_loss = 1 - gain_integral(N_sheet, N_sheet,
                              T_lat + dT_c, T_lat + dT_h)/g_ref
fca_share = (sigma_fc*N_sheet*intensity
             / (rate*(excess_c + excess_h)*e))
tpa_loss = beta_tpa*intensity/modal_gain


def probe_dev(f_THz):
    return probe_compression(2*np.pi*f_THz*1e12, S_dev, T2, tau_c, tau_v)


half_THz = brentq(lambda f: probe_dev(f) - probe_dev(0)/2, 0.0, 10.0)

print("TESTS")
print(f"lab frame: worst relative error of inversion {err_w:.1e}")
print(f"lab frame: worst relative error of work {err_work:.1e}")
print(f"square-root law: worst relative error {err_root:.1e}")
print(f"numerical self compression / S (S=0.001) {self_loss:.4f}")
print(f"numerical probe/self compression near delta=0 {probe_ratio:.3f}")
print(f"probe law: worst error of compression/S {err_probe:.1e}")
print("INPUTS (round model values)")
print(f"wavelength {wavelength*1e9:.0f} nm; n {n_ref}; n_g {n_g}")
print(f"dipole length d/e {dipole_length*1e9:.2f} nm")
print(f"T2 {T2*1e15:.0f} fs; tau_c {tau_c*1e15:.0f} fs; "
      f"tau_v {tau_v*1e15:.0f} fs")
print(f"power {power*1e3:.0f} mW; mode area {area*1e12:.1f} um2")
print(f"temperature {T_lat:.0f} K; sheet density {N_sheet*1e-4:.1e} cm^-2")
print(f"masses: electron {m_c} m_e, hole {m_h} m_e")
print(f"photon energy above subband edge {E_res*1e3:.0f} meV")
print(f"energy relaxation time {tau_heat*1e12:.1f} ps")
print(f"free-carrier cross-section {sigma_fc*1e4:.0e} cm2")
print(f"two-photon coefficient {beta_tpa*1e11:.0f} cm/GW")
print(f"modal gain {modal_gain/100:.0f} cm^-1")
print("RESULTS, FLAT ENSEMBLE")
print(f"photon energy {hbar*omega/e:.4f} eV")
print(f"angular frequency {omega:.4e} rad/s")
print(f"intensity {intensity*1e-10:.2f} MW/cm2")
print(f"field amplitude E0 {E0*1e-8:.4f} MV/cm")
print(f"hbar*Omega {hbar*Omega/e*1e3:.3f} meV")
print(f"line half width hbar/T2 {gamma*1e3:.2f} meV")
print(f"saturation parameter S {S_dev:.5f}")
print(f"intensity for S=1 {I_sat*1e-10:.1f} MW/cm2")
print(f"photon density {photon_density*1e-6:.3e} cm^-3")
print(f"compression coefficient {eps_shb*1e6:.3e} cm3 = {eps_shb:.3e} m3")
print(f"weak-drive compression S/2 {100*S_dev/2:.3f} %")
print(f"square-root compression {100*(1-1/np.sqrt(1+S_dev)):.3f} %")
print(f"identical resonant lines: S/(1+S) {100*S_dev/(1+S_dev):.3f} %")
for f in (0, 1, 3, 10):
    print(f"first-order probe compression at {f} THz detuning {100*probe_dev(f):.3f} %")
print(f"first-order probe hole: half-depth detuning {half_THz:.2f} THz")
print(f"static hole alone: half-depth detuning {1e-12/(np.pi*T2):.2f} THz")
print("REAL BAND SHAPE AND NEGLECTED EFFECTS")
print(f"inversion at the photon energy {w_res:.3f}")
print(f"spectral factor K {K_band:.3f}")
print(f"compression with band shape {100*band_compression(S_dev):.3f} %")
print(f"gain of one well {100*well_gain:.3f} % of crossing intensity")
print(f"stimulated rate {rate*1e-4*1e-12:.3e} cm^-2 ps^-1")
print(f"gain change at fixed true density {100*fixed_density:+.4f} %")
print(f"excess energy: electron {excess_c*1e3:.1f}, "
      f"hole {excess_h*1e3:.1f} meV")
print(f"heating: electrons {dT_c:.2f} K, holes {dT_h:.2f} K")
print(f"gain loss by carrier heating {100*heat_loss:.3f} %")
print(f"free-carrier/stimulated heating power {100*fca_share:.2f} %")
print(f"two-photon loss / modal gain {100*tpa_loss:.3f} %")
print("PASS")
```

Printed output:

```
TESTS
lab frame: worst relative error of inversion 2.6e-04
lab frame: worst relative error of work 9.3e-04
square-root law: worst relative error 2.2e-16
numerical self compression / S (S=0.001) 0.4996
numerical probe/self compression near delta=0 1.999
probe law: worst error of compression/S 1.1e-03
INPUTS (round model values)
wavelength 1550 nm; n 3.4; n_g 3.8
dipole length d/e 0.70 nm
T2 60 fs; tau_c 100 fs; tau_v 50 fs
power 10 mW; mode area 0.5 um2
temperature 300 K; sheet density 2.0e+12 cm^-2
masses: electron 0.045 m_e, hole 0.15 m_e
photon energy above subband edge 25 meV
energy relaxation time 0.7 ps
free-carrier cross-section 1e-17 cm2
two-photon coefficient 30 cm/GW
modal gain 30 cm^-1
RESULTS, FLAT ENSEMBLE
photon energy 0.7999 eV
angular frequency 1.2153e+15 rad/s
intensity 2.00 MW/cm2
field amplitude E0 0.0211 MV/cm
hbar*Omega 1.474 meV
line half width hbar/T2 10.97 meV
saturation parameter S 0.02256
intensity for S=1 88.7 MW/cm2
photon density 1.978e+15 cm^-3
compression coefficient 5.702e-18 cm3 = 5.702e-24 m3
weak-drive compression S/2 1.128 %
square-root compression 1.109 %
identical resonant lines: S/(1+S) 2.206 %
first-order probe compression at 0 THz detuning 2.256 %
first-order probe compression at 1 THz detuning 1.859 %
first-order probe compression at 3 THz detuning 0.917 %
first-order probe compression at 10 THz detuning 0.166 %
first-order probe hole: half-depth detuning 2.40 THz
static hole alone: half-depth detuning 5.31 THz
REAL BAND SHAPE AND NEGLECTED EFFECTS
inversion at the photon energy 0.627
spectral factor K 1.270
compression with band shape 1.408 %
gain of one well 0.233 % of crossing intensity
stimulated rate 3.630e+10 cm^-2 ps^-1
gain change at fixed true density +0.1249 %
excess energy: electron 88.9, hole 39.2 meV
heating: electrons 18.99 K, holes 6.03 K
gain loss by carrier heating 2.495 %
free-carrier/stimulated heating power 5.37 %
two-photon loss / modal gain 0.200 %
PASS
```
